# How a Planar Surface Barrier Refracts and Filters Sputtered Recoils

**Q.** An atom in a collision cascade arrives at the surface with 10 eV, and the surface binds it with 3.5 eV. It has energy to spare. Why should its direction decide whether it leaves?

**A.** Because a flat surface pulls in one direction. Let \(z\) point outward along the normal, and let the binding be a potential \(V(z)\) that depends on depth alone. It rises steadily from 0 inside to \(U\), the surface binding energy, outside. Let the recoil have mass \(m\), kinetic energy \(E\) and angle \(\theta\) to the outward normal, all measured just inside the barrier. I treat the motion as classical, without friction or further collisions in the barrier.

The force is \(-dV/dz\) along \(z\), with no lateral part, so the parallel momentum \(p_\parallel\) is constant. Energy conservation reads

\[
\frac{p_z^2(z)}{2m}+\frac{p_\parallel^2}{2m}+V(z)=E,\qquad \frac{p_\parallel^2}{2m}=E\sin^2\theta .
\]

Subtracting the constant parallel part leaves

\[
\frac{p_z^2(z)}{2m}=E\cos^2\theta-V(z).
\]

The left side cannot be negative. If \(E\cos^2\theta<U\), the normal motion stops where \(V(z)=E\cos^2\theta\), and the force there turns the atom back. If \(E\cos^2\theta>U\), it never stops. Emission therefore requires

\[
E\cos^2\theta>U .
\]

In the case of equality the atom keeps no normal velocity outside. Such recoils carry no flux, so I count them as not emitted.

Your 10 eV atom has normal energy \(10\times\cos^2 30^\circ=7.5\) eV if it arrives at \(30^\circ\), and escapes. At \(60^\circ\) it has 2.5 eV and is turned back, since the energy in its sideways motion cannot be spent on the barrier.

**Q.** You assumed a steady rise. What if the potential overshoots before it settles at \(U\)?

**A.** Then two numbers replace one. The normal energy must exceed the maximum of \(V\), but the energy finally lost is still \(U\), because the excess is returned on the far side. As a test, a hump was added to a 3.5 eV barrier, bringing its maximum to 4.44 eV. Integrating Newton's equations at normal incidence, a 4 eV recoil was turned back, while a 5 eV recoil left with 1.5 eV. From here on there is no hump.

**Q.** And the direction after escape?

**A.** Mark outside quantities with the subscript 1. The normal energy drops by \(U\) and the parallel energy does not change:

\[
E_1\cos^2\theta_1=E\cos^2\theta-U,\qquad E_1\sin^2\theta_1=E\sin^2\theta .
\]

Adding these gives \(E_1=E-U\). The square root of the second gives the refraction law

\[
\sin\theta_1=\sqrt{\frac{E}{E-U}}\;\sin\theta .
\]

The root exceeds 1, so an oblique path bends away from the normal. For 10 eV at \(30^\circ\), the outside energy is 6.5 eV, of which \(7.5-3.5=4.0\) eV is normal. Hence \(\cos^2\theta_1=4.0/6.5\) and \(\theta_1=38.3^\circ\).

The limiting escape angle follows from \(E\cos^2\theta_c=U\):

\[
\cos\theta_c=\sqrt{U/E},
\]

which is \(53.7^\circ\) at 10 eV. Just inside this angle the atom leaves almost parallel to the surface. Newtonian trajectories through the smooth barrier \(V=U/(1+e^{-z/a})\), with \(a=0.05\) nm, gave the same exit angle and the same critical angle to the digits quoted.

**Q.** One atom is easy. A cascade sends atoms in all directions. What fraction gets through?

**A.** That needs an assumption about the cascade. Suppose its velocities are isotropic near the surface. The number crossing a plane per unit time is weighted by the normal velocity, so the outward flux per solid angle is proportional to \(\mu=\cos\theta\). With \(d\Omega=2\pi\,d\mu\) after integration over azimuth, the escaping fraction of the outward flux at fixed energy \(E>U\) is

\[
\frac{\int_{\sqrt{U/E}}^{1}\mu\,d\mu}{\int_0^1\mu\,d\mu}
=\frac{\tfrac12(1-U/E)}{\tfrac12}=1-\frac{U}{E}.
\]

It is 0.65 at 10 eV. It vanishes at \(E=U\), where the escape cone closes, and tends to 1 at high energy.

**Q.** To get a spectrum you also need the internal energy distribution. Where does that come from?

**A.** I take the outward flux per incident ion, energy and solid angle to be

\[
J(E,\Omega)=\frac{C\mu}{E^2},\qquad U<E<E_m ,
\]

where \(C\) is a constant with the dimension of energy and \(E_m\) is a sharp cutoff.

A scaling argument makes the exponent plausible. A fixed energy budget can start a number of recoils above energy \(E\) proportional to \(1/E\), if no other energy scale matters. If the mean loss per path length is proportional to \(E\), as for like hard spheres with a constant mean free path, the path spent in an interval \(dE\) is proportional to \(dE/E\). The product gives a flux proportional to \(dE/E^2\). This is motivation, not proof, and the refraction law does not depend on it.

**Q.** Then replace \(E\) by \(E_1+U\), and you are done?

**A.** No, because refraction also spreads the solid angle. The azimuth is unchanged, so I need the Jacobian between \((E,\mu)\) and \((E_1,\mu_1)\), where \(\mu_1=\cos\theta_1\). The map is

\[
E=E_1+U,\qquad E\mu^2=E_1\mu_1^2+U .
\]

Since \(E\) does not depend on \(\mu_1\), one product in the determinant vanishes, leaving \((\partial E/\partial E_1)(\partial\mu/\partial\mu_1)\). The first factor is 1. For the second, differentiate the second relation at fixed \(E_1\), which also fixes \(E\):

\[
2E\mu\,\frac{\partial\mu}{\partial\mu_1}=2E_1\mu_1
\quad\Rightarrow\quad
dE\,d\Omega=\frac{E_1\mu_1}{E\mu}\,dE_1\,d\Omega_1 .
\]

Each escaping atom is counted once inside and once outside, so \(J_1\,dE_1d\Omega_1=J\,dE\,d\Omega\). Therefore

\[
J_1=\frac{C\mu}{E^2}\,\frac{E_1\mu_1}{E\mu}
=\frac{C\,E_1\cos\theta_1}{(E_1+U)^3}.
\]

This is the Thompson distribution. The internal cosine cancels, and a new cosine appears in the outside angle.

**Q.** Shallow internal directions are removed. Shouldn't there be a gap in the emitted angles?

**A.** No. For any \(E_1>0\) and \(0<\mu_1\le1\), the map gives \(\mu^2=(E_1\mu_1^2+U)/(E_1+U)\). This lies between \(U/E\) and 1, inside the escape cone. Refraction opens that cone to fill the whole outer hemisphere.

**Q.** What does the barrier do to the energy spectrum?

**A.** It gives it a maximum. At fixed outside angle,

\[
\frac{d}{dE_1}\frac{E_1}{(E_1+U)^3}
=\frac{(E_1+U)-3E_1}{(E_1+U)^4}
=\frac{U-2E_1}{(E_1+U)^4},
\]

so the peak lies at \(E_1=U/2\). For \(E_1\ll U\) the flux rises linearly as \(CE_1\mu_1/U^3\), because the escape cone has only begun to open. For \(U\ll E_1<E_m-U\) it tends to \(C\mu_1/E_1^2\), the internal form.

**Q.** How much of the yield does the planar condition cost, compared with asking only for \(E>U\)?

**A.** Integrate the emitted flux. The angular integral is \(2\pi\int_0^1\mu_1d\mu_1=\pi\). For the energy integral, note that

\[
\frac{d}{dE_1}\left(\frac{E_1}{E_1+U}\right)^2
=2\,\frac{E_1}{E_1+U}\,\frac{U}{(E_1+U)^2}
=\frac{2U E_1}{(E_1+U)^3}.
\]

The upper limit is \(E_1=E_m-U\), where the bracket equals \(1-1/r\) with \(r=E_m/U\). The yield, in atoms per ion, is

\[
Y=\frac{\pi C}{2U}\left(1-\frac1r\right)^2 .
\]

The whole outward flux above \(U\) is

\[
\pi C\int_U^{E_m}\frac{dE}{E^2}=\frac{\pi C}{U}\left(1-\frac1r\right).
\]

The planar barrier passes the fraction \((1-1/r)/2\) of it, just under half when \(r\) is large. An isotropic barrier, meaning one that tests total energy alone, would pass all of it.

**Q.** Does this say anything about the surface of an alloy?

**A.** Under restrictive conditions. Let species A and B have surface concentrations \(c_A,c_B\), the same \(C\) per unit concentration, and \(r\gg1\) for both. Their partial yields are then proportional to \(c_A/U_A\) and \(c_B/U_B\). In steady erosion, material must leave in the bulk ratio, so

\[
\frac{c_A}{c_B}=\frac{U_A}{U_B}\left(\frac{c_A}{c_B}\right)_{\rm bulk}.
\]

The more strongly bound species is enriched at the surface. Diffusion, segregation or unequal energy sharing between the masses would change this ratio.

**Q.** Put in numbers for a real process.

**A.** Take copper under 500 eV argon ions, with rough values \(U=3.5\) eV and masses 63.5 and 40 u. In a head-on elastic collision the struck atom leaves with twice the centre-of-mass velocity, \(2M_1v/(M_1+M_2)\), where \(M_1\) and \(v\) belong to the ion and \(M_2\) to the target atom. Its share of the ion energy is therefore

\[
\frac{4M_1M_2}{(M_1+M_2)^2}=\frac{4(40)(63.5)}{(103.5)^2}=0.948 .
\]

This gives \(E_m=474\) eV and \(r=135.5\).

The peak is at 1.75 eV (0.064 hartree), a speed of 2.3 km/s. The passed fraction is \((1-1/135.5)/2=0.496\), and \(Y/C=0.442\ \mathrm{eV}^{-1}\). The model does not supply \(C\), so it does not predict the absolute yield.

As a test, a million internal recoils were drawn at random from the assumed flux, and the escape condition and the energy relations of the planar barrier were applied to each. The passed fraction was 0.496, and the counts in 24 energy-angle bins agreed with the emitted distribution within five standard deviations.

**Q.** So a typical sputtered atom has about 2 eV?

**A.** The peak is a poor guide to that. The fraction of emitted atoms below \(E_1\) is \([E_1/(E_1+U)]^2/(1-1/r)^2\). Setting it to one half gives

\[
\frac{E_1}{E_1+U}=x,\quad x=\frac{1-1/r}{\sqrt2}=0.702,
\qquad E_1=\frac{Ux}{1-x}=8.2\ \text{eV}.
\]

The mean is higher still. With \(E=E_1+U\),

\[
\int_U^{E_m}\frac{(E-U)^2}{E^3}dE
=\int_U^{E_m}\left(\frac1E-\frac{2U}{E^2}+\frac{U^2}{E^3}\right)dE .
\]

The three terms give \(\ln r\), \(-2(1-1/r)\) and \(\tfrac12(1-1/r^2)\). Dividing their sum by the normalisation \((1-1/r)^2/(2U)\) yields

\[
\langle E_1\rangle=
\frac{2U\left[\ln r-\tfrac32+\tfrac2r-\tfrac1{2r^2}\right]}{(1-1/r)^2}
=24\ \text{eV}.
\]

The logarithm comes from the \(1/E_1^2\) tail, so the mean depends on the cutoff. A head-on recoil initially moves into the target and loses energy in the collisions that turn it back, so \(E_m\) is a generous cutoff for outgoing atoms. Halving it, with \(U\) fixed, lowers the mean to 20 eV.

**Q.** At 500 eV, is the cascade really isotropic, with exponent 2?

**A.** Both are doubtful, so let us vary them separately, without a cutoff. For internal flux \(C\mu/E^q\) with \(q>1\), the same Jacobian gives \(J_1=CE_1\mu_1/(E_1+U)^{q+1}\). Setting its energy derivative to zero gives \(E_1+U=(q+1)E_1\), so the peak is at \(U/q\). The passed fraction is

\[
\frac{\int_U^\infty(1-U/E)E^{-q}dE}{\int_U^\infty E^{-q}dE}
=1-U\,\frac{U^{-q}/q}{U^{1-q}/(q-1)}=\frac1q .
\]

For \(q=1.7\), the peak moves from 1.75 to 2.06 eV and the fraction from 0.50 to 0.59.

For anisotropy, multiply the internal flux by \(f(\mu)\) at \(q=2\). A direction \(\mu\) escapes above \(E=U/\mu^2\), and \(\int_{U/\mu^2}^{\infty}dE/E^2=\mu^2/U\). Without the barrier condition the lower limit is \(U\) and the integral is \(1/U\). The passed fraction is thus

\[
\frac{\int_0^1\mu^3f(\mu)\,d\mu}{\int_0^1\mu f(\mu)\,d\mu}.
\]

The ion's inward momentum can deplete the outward normal direction. Represent this by \(f=1-b\mu\) with a trial value \(b=0.3\). The fraction becomes

\[
\frac{1/4-b/5}{1/2-b/3}=\frac{0.19}{0.40}=0.475 .
\]

The yield falls by 5% relative to the isotropic case at equal outward flux above \(U\). Integrated over energy, the intensity at \(60^\circ\) is 0.565 of that along the normal, where a cosine law gives 0.5.

**Q.** A surface made of atoms is not flat either.

**A.** Then parallel momentum is no longer conserved, and the criterion itself becomes approximate. To see the effect on the exit angle, the smooth barrier was displaced along \(z\) by \(h\cos(2\pi x/p)\), with a trial amplitude \(h=0.01\) nm and period \(p=0.255\) nm. The 10 eV recoil at \(30^\circ\), started at twelve lateral positions in the plane of the corrugation, left at angles from \(36.3^\circ\) to \(40.3^\circ\) instead of \(38.3^\circ\). The spread grows with \(h\), so this trial does not bound the effect at a real surface. The final energy stayed at 6.5 eV, because a static potential conserves total energy whatever its shape.

**Q.** And quantum mechanics? Could atoms tunnel out, or be reflected although they have enough energy?

**A.** With a barrier that stays at \(U\) outside, an atom whose normal energy is below \(U\) has no propagating state to tunnel into. Reflection above threshold becomes appreciable at a smooth barrier only when the outside wavelength is long compared with the barrier width. The natural scale of normal exit energy is \(\varepsilon=\hbar^2/(2ma^2)=0.13\) meV for \(a=0.05\) nm. Solving the Schrödinger equation numerically for the smooth barrier at that exit energy gives a reflection probability of \(3.5\times10^{-6}\).

Now count the emitted atoms whose normal energy outside is below \(\varepsilon\). Let \(W=E_1\mu_1^2\) and \(P=E_1(1-\mu_1^2)\) be the normal and parallel energies outside. The Jacobian determinant of \((W,P)\) with respect to \((E_1,\mu_1)\) is

\[
\mu_1^2(-2E_1\mu_1)-2E_1\mu_1(1-\mu_1^2)=-2E_1\mu_1 ,
\]

so \(E_1\mu_1\,dE_1d\mu_1=\tfrac12dW\,dP\). With the azimuthal factor \(2\pi\), the emitted flux is \(\pi C\,dW\,dP/(W+P+U)^3\). Integrating \(P\) from 0 to \(E_m-U-W\) gives

\[
\frac{\pi C}{2}\left[\frac1{(W+U)^2}-\frac1{E_m^2}\right]dW .
\]

Integrating \(W\) from 0 to \(\varepsilon\) and dividing by \(Y\) gives the fraction

\[
\frac{\varepsilon/(U+\varepsilon)-\varepsilon U/E_m^2}{(1-1/r)^2}
=3.8\times10^{-5}.
\]

Even if all these atoms were reflected, the loss would be negligible. I expect reflection to be weaker still at higher exit energies, where the wavelength is shorter.

**Q.** Heat must help some atoms over the barrier.

**A.** At a steady 400 K, \(k_BT=0.0345\) eV. With a rough attempt frequency \(\nu=10^{13}\ \mathrm{s}^{-1}\), the estimate \(\nu e^{-U/k_BT}\) gives \(8\times10^{-32}\) evaporations per site per second. A current density of 1 mA/cm² of singly charged ions brings about 4 ions per second to a site of area \(p^2\). Evaporation is negligible here. This estimate does not cover brief local heating inside a cascade.

**Q.** Which of these numbers would you trust for a copper target in a sputtering chamber?

**A.** The inputs are rough values, and \(U\) is an effective parameter. At fixed \(r\), the peak, median and mean all scale with it, while the yield scales as \(1/U\) if \(C\) is also fixed. The trial exponent moved the peak by 18%. A sharp cutoff far above the peak does not move it, but the true high-energy end is gradual. A trial factor \(1-\sqrt{E/E_m}\) on the internal flux lowers the peak only slightly, to 1.70 eV, but the median to 7.0 eV and the mean to 16.5 eV. The median and mean are far more sensitive than the peak: halving the sharp cutoff lowers the mean by 19%, and the exponent \(q=1.7\) with the same sharp cutoff raises the median to 13 eV and the mean to 40 eV. The fully developed isotropic cascade is also open to doubt at 500 eV. The trial anisotropy changed the passed fraction by 5%, but \(b=0.3\) was chosen for scale and does not bound the error. All these energies apply at the surface, before any collision with the process gas. The numerical output lists the inputs and main results together.

## Numbers as computed

```
Surface binding energy U: 3.50 eV
Ion energy: 500 eV
Ion mass, target mass: 40.0, 63.5 u
Maximum energy transfer factor: 0.9484
Cutoff Em: 474.2 eV;  r = Em/U: 135.5
Recoil inside: 10.0 eV at 30.0 deg
Its normal energy inside: 7.50 eV
Its normal energy outside: 4.00 eV
Its total energy outside: 6.50 eV
Exit angle, formula: 38.329 deg
Exit angle, trajectory: 38.329 deg
Normal energy at 60 deg: 2.50 eV (back)
Critical angle at 10 eV, formula: 53.73 deg
Critical angle, trajectories: 53.73 deg
Escaping flux fraction at 10 eV: 0.650
Hump test, barrier maximum: 4.44 eV
Hump test, 5 eV recoil leaves with: 1.500 eV
Peak energy U/2: 1.750 eV = 0.0643 hartree
Peak energy, quadrature: 1.750 eV
Speed at peak energy: 2.31 km/s
Median energy, formula: 8.24 eV
Median energy, sampled: 8.25 eV
Mean energy, formula: 24.32 eV
Mean energy, quadrature: 24.32 eV
Mean energy with half the cutoff: 19.80 eV
Yield/C, formula: 0.44220 1/eV
Yield/C, quadrature: 0.44220 1/eV
Passed fraction of flux above U, formula: 0.4963
Passed fraction, sampled: 0.4964
Isotropic/planar barrier yield ratio: 2.015
Softer exponent q: 1.7;  peak: 2.06 eV
Passed fraction for this q, no cutoff: 0.588
Anisotropy b: 0.3;  passed fraction: 0.475
Intensity 60 deg / 0 deg with b: 0.565 (cosine: 0.5)
Barrier logistic length: 0.050 nm
Corrugation amplitude: 0.010 nm
Corrugation period: 0.255 nm
Corrugated exit angles: 36.29 to 40.33 deg
Quantum energy scale: 0.132 meV
Reflection probability at that exit energy: 3.5e-06
Emitted fraction below that energy: 3.8e-05
Target temperature: 400 K;  kT: 0.0345 eV
Attempt frequency: 1e+13 1/s
Evaporation rate per site: 8.0e-32 1/s
Ion current density: 1.0 mA/cm2
Ion arrival rate per site: 4.06 1/s
```
